# Exact discrete transparent boundaries for Crank-Nicolson wave-packet propagation: test program

```python
"""
Result under test: for Crank-Nicolson stepping of a 1D lattice Schroedinger equation,
  i hbar (psi_new - psi_old)/dt = H phi,   phi = (psi_new + psi_old)/2,
the condition phi_outside(n) = sum_k ell_k phi_edge(n-k) is exactly transparent and
stable for all steps. ell(z) is the root of ell + 1/ell = 2 + (V - E(z))/hop with
|ell| < 1 for |z| > 1, and E(z) = (2 i hbar/dt)(z-1)/(z+1).
Discretising the continuous half-derivative kernel instead produces reflection.
Symbols: hop = hbar^2/(2 m dx^2) in eV, V = lead potential in eV, dt in fs, dx in nm,
theta = omega*dt, w = 1/z, q = symbol of the discretised continuous kernel.
Example: electron packet with rough parameters of pure GaAs at 77 K.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.special import erfc

HBAR = sc.hbar / sc.e * 1e15          # eV fs
MASS_RATIO = 0.067
MASS = MASS_RATIO * sc.m_e


def hopping(dx):
    return sc.hbar**2 / (2 * MASS * (dx * 1e-9)**2) / sc.e


def exact_coefficients(V, hop, dt, count):
    """Power-series coefficients of ell in w, by a linear recurrence."""
    beta = 2 + V / hop - 2j * HBAR / (hop * dt)
    c0, c1, c2 = beta**2 - 4, 2 * (abs(beta)**2 - 4), np.conj(beta)**2 - 4
    root = np.zeros(count, complex)
    root[0] = np.sqrt(c0)
    if abs((beta - root[0]) / 2) > 1:
        root[0] = -root[0]
    root[1] = c1 * root[0] / (2 * c0)
    for k in range(1, count - 1):
        root[k + 1] = (c1 * (1 - 2 * k) / 2 * root[k]
                       + c2 * (2 - k) * root[k - 1]) / (c0 * (k + 1))
    ell = np.zeros(count, complex)
    ell[0] = (beta - root[0]) / 2
    ell[1] = (np.conj(beta) - root[1]) / 2 - ell[0]
    for k in range(2, count):
        ell[k] = -root[k] / 2 - ell[k - 1]
    return ell


def exact_symbol(z, V, hop, dt):
    """Decaying root evaluated directly from its definition."""
    energy = 2j * HBAR / dt * (z - 1) / (z + 1)
    mu = 1 + (V - energy) / (2 * hop)
    s = np.sqrt(mu - 1) * np.sqrt(mu + 1)
    large = np.where(abs(mu + s) > abs(mu - s), mu + s, mu - s)
    return 1 / large


def propagate(psi, pot, hop, dt, g_left, g_right, steps):
    """Return all states and the time-averaged edge values at both ends."""
    tau = dt / (2 * HBAR)
    n = len(psi)
    bands = np.zeros((3, n), complex)
    bands[0, 1:] = bands[2, :-1] = -1j * tau * hop
    bands[1] = 1 + 1j * tau * (2 * hop + pot)
    bands[1, 0] -= 1j * tau * hop * g_left[0]
    bands[1, -1] -= 1j * tau * hop * g_right[0]
    left, right = np.zeros(steps, complex), np.zeros(steps, complex)
    states = np.zeros((steps + 1, n), complex)
    states[0] = psi
    for s in range(steps):
        rhs = states[s].copy()
        if s:
            rhs[0] += 1j * tau * hop * (g_left[1:s + 1] @ left[s - 1::-1])
            rhs[-1] += 1j * tau * hop * (g_right[1:s + 1] @ right[s - 1::-1])
        phi = solve_banded((1, 1), bands, rhs)
        left[s], right[s] = phi[0], phi[-1]
        states[s + 1] = 2 * phi - states[s]
    return states, left, right


def norm2(a):
    return np.sum(abs(a)**2, axis=-1)


# ---------------- example parameters ----------------
dx, dt, nodes, steps = 2.0, 4.0, 250, 300
energy0, sigma, start = 0.025, 25.0, 300.0
hop = hopping(dx)
hbar_over_m = 2 * hop * dx**2 / HBAR          # nm^2/fs
k0 = np.sqrt(energy0 / (hop * dx**2))         # 1/nm
x = dx * np.arange(1, nodes + 1)
packet = np.exp(-(x - start)**2 / (4 * sigma**2) + 1j * k0 * x)
packet /= np.sqrt(norm2(packet))
zeros = np.zeros(steps + 1, complex)

# ---------------- coefficients against a driven half-chain ----------------
lead_V = -0.010
ell_right = exact_coefficients(lead_V, hop, dt, steps + 1)
ell_left = exact_coefficients(0.0, hop, dt, steps + 1)
chain = np.zeros(450, complex)
chain[0] = 1j * dt / (2 * HBAR) * hop
chain_pot = np.full(450, lead_V)
first = propagate(chain, chain_pot, hop, dt, zeros, zeros, 1)[0][1] + chain
response = propagate(first, chain_pot, hop, dt, zeros, zeros, steps)[1]
driven = np.concatenate(([first[0] / 2], response))
coefficient_error = np.max(abs(driven - ell_right))
assert coefficient_error < 1e-11

long_ell = exact_coefficients(0.0, hop, dt, 4001)
index = np.arange(4001)
scaled = abs(long_ell) * index**1.5
env_a, env_b = scaled[1000:2000].max(), scaled[2000:4001].max()
assert abs(env_a / env_b - 1) < 0.03

# ---------------- exactness against a much larger lattice ----------------
barrier_height, barrier_nodes = 0.030, 3
pot = np.where(x > 400, lead_V, 0.0)
pot[199:199 + barrier_nodes] = barrier_height
small, hist_l, hist_r = propagate(packet, pot, hop, dt, ell_left, ell_right, steps)
pad = 700
big_pot = np.concatenate((np.zeros(pad), pot, np.full(pad, lead_V)))
big_psi = np.concatenate((np.zeros(pad), packet, np.zeros(pad)))
big = propagate(big_psi, big_pot, hop, dt, zeros, zeros, steps)[0]
exactness_error = np.max(abs(big[:, pad:pad + nodes] - small))
assert exactness_error < 1e-10

# ---------------- stability ----------------
rng = np.random.default_rng(4)
z_test = (1 + 10.0**rng.uniform(-4, 2, 4000)) * np.exp(2j * np.pi * rng.random(4000))
assert np.all(exact_symbol(z_test, lead_V, hop, dt).imag > 0)
count = 2**16
angle = (np.arange(count) + 0.5) * 2 * np.pi / count
z_circle = (1 + 1e-9) * np.exp(1j * angle)
parseval_loss = 0.0
for hist, V in ((hist_l, 0.0), (hist_r, lead_V)):
    F = np.fft.fft(hist * np.exp(-1j * np.pi * np.arange(steps) / count), count)
    flux = abs(F)**2 * exact_symbol(z_circle, V, hop, dt).imag
    parseval_loss += 2 * hop * dt / HBAR * np.mean(flux)
norm_loss = 1 - norm2(small[-1])
assert norm_loss > 0.1 and abs(parseval_loss - norm_loss) < 1e-6

stability_steps = (0.1, 4.0, 1000.0)
largest_norms = []
for trial_dt in stability_steps:
    trial = rng.normal(size=60) + 1j * rng.normal(size=60)
    trial /= np.sqrt(norm2(trial))
    gl = exact_coefficients(0.1, hop, trial_dt, 401)
    gr = exact_coefficients(-0.2, hop, trial_dt, 401)
    run = propagate(trial, rng.uniform(-0.5, 0.5, 60), hop, trial_dt, gl, gr, 400)[0]
    largest_norms.append(norm2(run).max())
assert max(largest_norms) < 1 + 1e-9

# ---------------- continuous kernel is right before discretisation ----------------
def free_gaussian(distance, time):
    spread = 1 + 1j * hbar_over_m * time / (2 * sigma**2)
    shift = distance - hbar_over_m * k0 * time
    value = spread**-0.5 * np.exp(-shift**2 / (4 * sigma**2 * spread)
                                  + 1j * k0 * distance
                                  - 0.5j * hbar_over_m * k0**2 * time)
    return value, value * (1j * k0 - shift / (2 * sigma**2 * spread))


def kernel_error(n):
    times = np.linspace(0, 550.0, n + 1)
    value, slope = free_gaussian(200.0, times)
    step = times[1]
    b = np.sqrt(np.arange(1, n + 1)) - np.sqrt(np.arange(n))
    half = 2 / np.sqrt(np.pi * step) * (b @ np.diff(value)[::-1])
    estimate = -np.exp(-0.25j * np.pi) * np.sqrt(2 / hbar_over_m) * half
    return abs(estimate / slope[-1] - 1)


kernel_errors = kernel_error(4000), kernel_error(8000)
assert kernel_errors[0] < 3e-4 and 2.5 < kernel_errors[0] / kernel_errors[1] < 3.2

# ---------------- discretised continuous kernels in time ----------------
b = np.sqrt(np.arange(1, steps + 2)) - np.sqrt(np.arange(steps + 1))
q_series = np.exp(-0.25j * np.pi) * 2 / np.sqrt(np.pi) * np.sqrt(HBAR / (hop * dt)) \
    * np.concatenate(([b[0]], np.diff(b)))
one_sided = -q_series.copy()
one_sided[0] += 1
centred = np.zeros(steps + 1, complex)
for n in range(steps + 1):
    memory = q_series[1:n + 1] @ centred[n - 1::-1] if n else 0.0
    centred[n] = ((n == 0) - q_series[n] / 2 - memory / 2) / (1 + q_series[0] / 2)

flat = np.zeros(nodes)
free_exact = propagate(packet, flat, hop, dt, ell_left, ell_left, steps)[0]
free_one = propagate(packet, flat, hop, dt, ell_left, one_sided, steps)[0]
free_cen = propagate(packet, flat, hop, dt, ell_left, centred, steps)[0]
measured = np.array([norm2(free_one[-1] - free_exact[-1]),
                     norm2(free_cen[-1] - free_exact[-1])])


@lru_cache(maxsize=None)
def quadrature_symbol(theta):
    w = mp.expj(theta)
    return complex((w + 1 / w - 2) * mp.polylog(mp.mpf(-0.5), w))


def reflection(theta, hop_, dt_):
    """Amplitude reflection of the one-sided and the centred discretisation."""
    lattice_energy = 2 * HBAR / dt_ * np.tan(theta / 2)
    lam = np.exp(1j * np.arccos(1 - lattice_energy / (2 * hop_)))
    q = np.exp(-0.25j * np.pi) * 2 / np.sqrt(np.pi) \
        * np.sqrt(HBAR / (hop_ * dt_)) * quadrature_symbol(float(theta))
    return np.array([abs(g - lam) / abs(1 / lam - g)
                     for g in (1 - q, (1 - q / 2) / (1 + q / 2))])


def scheme_theta(k):
    return 2 * np.arctan(hop * (1 - np.cos(k * dx)) * dt / HBAR)


k_grid = np.linspace(k0 - 5 / (2 * sigma), k0 + 5 / (2 * sigma), 121)
weights = np.exp(-2 * sigma**2 * (k_grid - k0)**2)
weights /= weights.sum()
predicted = sum(wt * reflection(scheme_theta(k), hop, dt)**2
                for wt, k in zip(weights, k_grid))
assert np.all(abs(measured / predicted - 1) < 0.03)

# ---------------- refinement and impossibility of cancellation ----------------
coef = float(-2 * mp.zeta(-0.5) / mp.sqrt(mp.pi))
theta0 = energy0 * dt / HBAR
levels = (1, 2, 4, 8)
refined = [reflection(theta0 / s, hop * s**2, dt / s) for s in levels]
K_fine = np.sqrt(energy0 / hop) / levels[-1]
law = np.array([K_fine / 4,
                abs(coef * (theta0 / levels[-1])**1.5 * np.exp(0.25j * np.pi)
                    - K_fine**2 / 8) / 2])
assert np.all(abs(refined[-1] / law - 1) < 0.05)
scan_K = np.linspace(0.05, 1.0, 1500)
scan = np.array([reflection(theta0, energy0 / K**2, dt)[1] for K in scan_K])
best = int(np.argmin(scan))
floor_law = coef * np.sin(np.pi / 4) * theta0**1.5 / 2
assert 0 < best < len(scan) - 1 and abs(scan[best] / floor_law - 1) < 0.06
best_dx = scan_K[best] / k0

# ---------------- effects outside the model ----------------
v_parabolic = hbar_over_m * k0
v_scheme = hbar_over_m * np.sin(k0 * dx) / dx \
    / (1 + (hop * (1 - np.cos(k0 * dx)) * dt / HBAR)**2)
dk = 1e-5
v_difference = (scheme_theta(k0 + dk) - scheme_theta(k0 - dk)) / (2 * dk * dt)
assert abs(v_scheme / v_difference - 1) < 1e-6

gap, phonon, eps_high, eps_low = 1.5, 0.036, 10.9, 12.9
temperature, mobility, density = 77.0, 1e5, 1e15
nonpar = (1 - MASS_RATIO)**2 / gap


def kane_energy(k):
    return (np.sqrt(1 + 4 * nonpar * hop * dx**2 * k**2) - 1) / (2 * nonpar)


v_kane = (kane_energy(k0 + dk) - kane_energy(k0 - dk)) / (2 * dk * HBAR)
duration = steps * dt
relax_time = mobility * 1e-4 * MASS / sc.e * 1e15
relax_chance = 1 - np.exp(-duration / relax_time)
kT = sc.k * temperature / sc.e
bose = 1 / np.expm1(phonon / kT)
omega_ph = phonon * sc.e / sc.hbar
inv_eps = 1 / eps_high - 1 / eps_low
frohlich = sc.e**2 * inv_eps / (4 * np.pi * sc.epsilon_0 * sc.hbar) \
    * np.sqrt(MASS / (2 * sc.hbar * omega_ph))
absorb_rate = 2 * frohlich * omega_ph * bose * np.sqrt(phonon / energy0) \
    * np.arcsinh(np.sqrt(energy0 / phonon))
# golden rule: density of final states times angular average of the coupling
k_in = k0 * 1e9
k_out = np.sqrt(2 * MASS * (energy0 + phonon) * sc.e) / sc.hbar
cosines, gauss_w = np.polynomial.legendre.leggauss(80)
q_squared = k_in**2 + k_out**2 - 2 * k_in * k_out * cosines
coupling = sc.e**2 * sc.hbar * omega_ph * inv_eps / (2 * sc.epsilon_0 * q_squared)
golden = 2 * np.pi / sc.hbar * bose * MASS * k_out / (2 * np.pi**2 * sc.hbar**2) \
    * (gauss_w @ coupling) / 2
assert abs(golden / absorb_rate - 1) < 1e-8
absorb_chance = 1 - np.exp(-absorb_rate * duration * 1e-15)
k_emit = k0 * np.sqrt(phonon / energy0)
emit_fraction = 0.5 * erfc((k_emit - k0) * np.sqrt(2) * sigma)
band_density = 2 * (MASS * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
occupation = density / band_density * np.exp(-energy0 / kT)

# ---------------- output ----------------
print(f"Mass {MASS_RATIO} m_e; packet energy {energy0*1e3:.1f} meV; width sigma {sigma:.1f} nm")
print(f"Region {nodes*dx:.0f} nm, {nodes} nodes; packet start {start:.0f} nm")
print(f"dx {dx:.1f} nm; dt {dt:.1f} fs; {steps} steps; duration {duration:.0f} fs")
print(f"Hopping {hop:.5f} eV; k0 {k0:.5f} 1/nm; k0*dx {k0*dx:.4f}; omega*dt {theta0:.4f}")
for k in (0, 1, 2, 10, 100):
    print(f"ell_{k} (V=0): {ell_left[k].real:+.6e} {ell_left[k].imag:+.6e} i")
print(f"Envelope of |ell_k| k^1.5: k 1000-1999 {env_a:.4f}; k 2000-4000 {env_b:.4f}")
print(f"Coefficient error against driven half-chain: {coefficient_error:.1e}")
print(f"Barrier test: height {barrier_height*1e3:.0f} meV, {barrier_nodes} nodes; right lead {lead_V*1e3:.0f} meV")
print(f"Largest amplitude error against large lattice: {exactness_error:.1e}")
print(f"Barrier test probability lost: norm {norm_loss:.7f}; Parseval {parseval_loss:.7f}")
for step, value in zip(stability_steps, largest_norms):
    print(f"Stability test dt {step:.1f} fs: largest squared norm / initial {value:.10f}")
print(f"Continuous-kernel slope error: 4000 steps {kernel_errors[0]:.2e}; 8000 steps {kernel_errors[1]:.2e}")
print(f"Probability left, exact condition: {norm2(free_exact[-1]):.3e}")
print(f"Probability left, one-sided kernel: {norm2(free_one[-1]):.3e}")
print(f"Probability left, centred kernel: {norm2(free_cen[-1]):.3e}")
for name, got, want in zip(("one-sided", "centred"), measured, predicted):
    print(f"Reflected probability, {name}: run {got:.4e}; formula {want:.4e}")
for s, value in zip(levels, refined):
    print(f"|r| at 25 meV, dx {dx/s:.2f} nm, dt {dt/s:.2f} fs: one-sided {value[0]:.3e}; centred {value[1]:.3e}")
print(f"Leading laws at finest mesh: one-sided {law[0]:.3e}; centred {law[1]:.3e}")
print(f"Coefficient c in centred law: {coef:.5f}")
print(f"Smallest centred |r| over dx at dt {dt:.1f} fs: {scan[best]:.3e} at dx {best_dx:.3f} nm")
print(f"Leading law for that minimum: {floor_law:.3e}")
print(f"Velocity: parabolic {v_parabolic:.4f} nm/fs; scheme {v_scheme:.4f} nm/fs")
print(f"Scheme velocity error: {100*(v_scheme/v_parabolic-1):.2f} %")
print(f"Rough GaAs inputs: gap {gap} eV; LO phonon {phonon*1e3:.0f} meV; eps {eps_high}, {eps_low}")
print(f"Temperature {temperature:.0f} K; mobility {mobility:.0e} cm2/Vs; density {density:.0e} cm^-3")
print(f"Nonparabolicity {nonpar:.3f} 1/eV; velocity change {100*(v_kane/v_parabolic-1):.2f} %")
print(f"Momentum relaxation time {relax_time:.0f} fs; chance during run {100*relax_chance:.1f} %")
print(f"LO absorption rate {absorb_rate:.3e} 1/s; chance during run {100*absorb_chance:.2f} %")
print(f"Packet fraction above LO emission threshold (parabolic band, zero potential): {100*emit_fraction:.2f} %")
print(f"Thermal occupation of lead state at packet energy: {occupation:.2e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Mass 0.067 m_e; packet energy 25.0 meV; width sigma 25.0 nm
Region 500 nm, 250 nodes; packet start 300 nm
dx 2.0 nm; dt 4.0 fs; 300 steps; duration 1200 fs
Hopping 0.14216 eV; k0 0.20967 1/nm; k0*dx 0.4193; omega*dt 0.1519
ell_0 (V=0): +1.830110e-01 +2.592858e-01 i
ell_1 (V=0): +4.077548e-01 +1.885341e-01 i
ell_2 (V=0): +2.048007e-01 -1.875732e-01 i
ell_10 (V=0): +4.347148e-03 +1.197151e-02 i
ell_100 (V=0): -5.159700e-05 +3.297716e-04 i
Envelope of |ell_k| k^1.5: k 1000-1999 0.9094; k 2000-4000 0.9094
Coefficient error against driven half-chain: 3.6e-16
Barrier test: height 30 meV, 3 nodes; right lead -10 meV
Largest amplitude error against large lattice: 7.4e-16
Barrier test probability lost: norm 0.5734566; Parseval 0.5734566
Stability test dt 0.1 fs: largest squared norm / initial 1.0000000000
Stability test dt 4.0 fs: largest squared norm / initial 1.0000000000
Stability test dt 1000.0 fs: largest squared norm / initial 1.0000000000
Continuous-kernel slope error: 4000 steps 9.34e-05; 8000 steps 3.32e-05
Probability left, exact condition: 9.044e-07
Probability left, one-sided kernel: 1.016e-02
Probability left, centred kernel: 9.046e-05
Reflected probability, one-sided: run 1.0155e-02; formula 1.0155e-02
Reflected probability, centred: run 8.9549e-05; formula 8.9549e-05
|r| at 25 meV, dx 2.00 nm, dt 4.00 fs: one-sided 1.013e-01; centred 9.311e-03
|r| at 25 meV, dx 1.00 nm, dt 2.00 fs: one-sided 5.085e-02; centred 2.241e-03
|r| at 25 meV, dx 0.50 nm, dt 1.00 fs: one-sided 2.562e-02; centred 6.383e-04
|r| at 25 meV, dx 0.25 nm, dt 0.50 fs: one-sided 1.289e-02; centred 2.186e-04
Leading laws at finest mesh: one-sided 1.310e-02; centred 2.217e-04
Coefficient c in centred law: 0.23457
Smallest centred |r| over dx at dt 4.0 fs: 4.957e-03 at dx 1.103 nm
Leading law for that minimum: 4.911e-03
Velocity: parabolic 0.3623 nm/fs; scheme 0.3498 nm/fs
Scheme velocity error: -3.45 %
Rough GaAs inputs: gap 1.5 eV; LO phonon 36 meV; eps 10.9, 12.9
Temperature 77 K; mobility 1e+05 cm2/Vs; density 1e+15 cm^-3
Nonparabolicity 0.580 1/eV; velocity change -2.78 %
Momentum relaxation time 3809 fs; chance during run 27.0 %
LO absorption rate 3.151e+10 1/s; chance during run 3.71 %
Packet fraction above LO emission threshold (parabolic band, zero potential): 1.80 %
Thermal occupation of lead state at packet energy: 4.08e-04
ALL CHECKS PASSED
```
